# Gate-dependent subthreshold swing of SiC MOSFETs with exponential interface states, part 2

The problem is the local subthreshold swing $S$ of an n-channel SiC MOSFET (p-type body, acceptor density $N_A$) with interface states:

$$S=\frac{dV_G}{d\log_{10}I}=\ln 10\,\frac{dV_G}{d\ln I}. \tag{1}$$

The electron charge is $-q$ and $\varphi=kT/q$. Charges and capacitances are per unit area. The gate voltage $V_G$ is measured from flat band without interface or oxide charge, with the work-function difference absorbed. At surface band bending $\psi$, the Fermi level lies $\Delta=\Delta_b-q\psi$ below the conduction-band edge $E_c$; $\Delta_b$ is the neutral-body value.

The state density is $D(E)=D_m+D_e\,e^{(E-E_c)/E_0}$, with $\varphi_0=E_0/q$, $a=kT/E_0<1$ and $J(a)=\pi a/\sin\pi a$. States above midgap $E_i$ are acceptors, those below donors. With Fermi function $f$, the net trapped-electron density is

$$N_{it}=\int_{E_i}^{E_c}\!Df\,dE-\int_{E_v}^{E_i}\!D(1-f)\,dE
=\int_{E_v}^{E_c}\!Df\,dE-\int_{E_v}^{E_i}\!D\,dE. \tag{4}$$

The gate balance, with depletion charge $Q_d$ and oxide capacitance $C_{ox}$, is

$$V_G=\psi+\frac{Q_d(\psi)+qN_{it}(\Delta)+qN}{C_{ox}}. \tag{5}$$

The mobile charge $qN$ is dropped here but carries the current. With surface field $F$ and effective density of states $N_c$,

$$N=\int_0^\psi\frac{N_ce^{-(\Delta_b-q\psi')/kT}}{F(\psi')}\,d\psi'
\simeq\frac{N_c\varphi}{F(\psi)}e^{-\Delta/kT}. \tag{16}$$

For mobility $\mu$, width $Z$, length $L$ and electron quasi-Fermi potential $V$ (zero at the source, $V_D$ at the drain),

$$I=\mu\frac{Z}{L}\int_0^{V_D}qN\,dV
\simeq\mu\frac{Z}{L}qNV_D,\qquad V_D\ll\varphi. \tag{18}$$

With depletion and trap capacitances $C_d$ and $C_{it}$,

$$n_d=1+\frac{C_d}{C_{ox}},\qquad
n_0=n_d+\frac{q^2D_m}{C_{ox}},\qquad
x=\frac{q^2D_eJ(a)}{n_0C_{ox}}e^{-\Delta/E_0}. \tag{21}$$

With $C_d$ frozen, $dV_G/d\psi=n_0(1+x)$ and, at small drain bias, $S=S_0(1+x)$, where $S_0=\ln10\,\varphi\,n_0$. Subscript $r$ marks a reference state, and $\mathcal W(y)$ is the positive solution of $\mathcal We^{\mathcal W}=y$:

$$x=x_r\left(\frac{I}{I_r}\right)^a,\qquad
S=S_0+S_0x_r\left(\frac{I}{I_r}\right)^a. \tag{23}$$

$$S(V_G)=\ln10\,\varphi\,n_0\left\{1+\mathcal W\!\left(x_r\exp\!\left[x_r+\frac{V_G-V_r}{n_0\varphi_0}\right]\right)\right\}. \tag{27}$$

Between currents $I_1$ and $I_2$, with tail parts $T_1=S_0x_1$ and $T_2=S_0x_2$, the average swing is

$$\bar S=\frac{V_2-V_1}{\log_{10}(I_2/I_1)}
=S_0+\frac{T_2-T_1}{\ln(T_2/T_1)}. \tag{30}$$

The trap density inferred from one swing is

$$D_S=\frac{C_{ox}}{q^2}\left(\frac{S}{\ln10\,\varphi}-n_d\right)
=D_m+J(a)D_ee^{-\Delta/E_0}. \tag{31}$$

**Large drain bias.** The tail also makes the swing depend on drain bias in a long channel. At quasi-Fermi potential $V$, the electron Fermi level is lowered by $qV$. Define $u=\psi-V$; then $\Delta=\Delta_b-qu$. Assume that the traps follow the channel electrons, so both $N$ and $x$ depend on $u$.

The gate voltage is the same all along the channel. Depletion responds to $\psi$, but trapping responds to $u$. Differentiating the gate balance along the channel gives

$$0=n_d\,d\psi+(n_0-n_d+n_0x)\,du. \tag{32}$$

The bracket is $C_{it}/C_{ox}$. Substitution of $d\psi=du+dV$ gives

$$dV=-\frac{n_0(1+x)}{n_d}\,du. \tag{33}$$

Let $u_S$ and $u_D$ be the source and drain values, and write $N=Ke^{u/\varphi}$ with $K$ constant. The minus sign in (33) reverses the limits in (18):

$$I=\mu\frac{Z}{L}\frac{qKn_0}{n_d}
\int_{u_D}^{u_S}e^{u/\varphi}(1+x)\,du. \tag{34}$$

Because $x$ varies as $e^{u/\varphi_0}$ and $1/\varphi+1/\varphi_0=(1+a)/\varphi$, the antiderivative is $\varphi e^{u/\varphi}[1+x/(1+a)]$. At large drain bias the contribution of the lower limit disappears:

$$I_{\rm sat}=\mu\frac{Z}{L}\frac{qKn_0\varphi}{n_d}
e^{u_S/\varphi}\left(1+\frac{x_S}{1+a}\right), \tag{35}$$

where $x_S$ is $x$ at the source. Its logarithmic derivative is the integrand in (34) divided by the integral:

$$\frac{d\ln I_{\rm sat}}{du_S}
=\frac1\varphi\,\frac{1+x_S}{1+x_S/(1+a)}. \tag{36}$$

At the source $V=0$, so $dV_G/du_S=n_0(1+x_S)$ as before. The factors $1+x_S$ cancel in (1), leaving

$$S_{\rm sat}=\ln10\,\varphi n_0\left(1+\frac{x_S}{1+a}\right). \tag{37}$$

Traps empty towards the drain, and the released gate charge raises $\psi$ there. This partly supports the electron density. The support grows with $x_S$ and makes the current rise faster with gate voltage. At the same gate voltage, the tail part is divided by $1+a$. This result excludes short-channel lowering of the source barrier.

**A worked device.** The following are round model parameters in the rough regime of a 4H-SiC power MOSFET with a nitrided oxide: $T=300$ K, oxide thickness 50 nm, $N_A=10^{17}\ {\rm cm^{-3}}$, $D_m=10^{11}$ and $D_e=10^{13}\ {\rm cm^{-2}\,eV^{-1}}$, and $E_0=0.10$ eV. The mobility is 20 cm²/Vs, $Z/L=10^6$ and the small drain bias is 5 mV. The currents below use the small-bias form of (18). At 5 mV, about a fifth of the thermal voltage, the fall of $N$ along the channel would lower them by 4 to 8% and change the swing by less than 1%.

The thermal voltage is 25.85 mV, so $a=0.2585$ and $J=1.119$. The oxide capacitance is 69.06 nF/cm². The relative permittivity of SiC is taken as 9.7; with the field along the c axis a value of 10.0 to 10.3 is more appropriate, and it would raise $n_d$ by 0.011 to 0.022 and every full swing in the table below by 0.6 to 1.4 mV/decade. At the reference $\Delta_r=0.40$ eV the band bending is 2.717 V and $n_d=1.732$. The uniform traps add

$$\frac{q^2D_m}{C_{ox}}=\frac{1.602\times10^{-8}}{6.906\times10^{-8}}=0.232,
\qquad n_0=1.964. \tag{38}$$

The tail ratio and constant part of the swing are

$$x_r=\frac{23.20\times1.119\times e^{-4}}{1.964}=0.242,
\qquad S_0=59.53\times1.964=116.9\ {\rm mV/decade}. \tag{39}$$

At the reference this gives $S=116.9\times1.242=145.2$ mV/decade. The table compares (27) with a fuller calculation, which integrates the electron density through the layer, keeps depletion and mobile charge in Poisson's equation, and cuts the trap integral at the band edges.

| $\Delta$ (eV) | $V_G-V_r$ (V) | $I$ (A) | $S$, full (mV/dec) | $S$, (27) (mV/dec) |
|---:|---:|---:|---:|---:|
| 0.55 | −0.333 | $1.43\times10^{-11}$ | 125.1 | 123.2 |
| 0.45 | −0.117 | $6.70\times10^{-10}$ | 135.2 | 134.1 |
| 0.40 | 0 | $4.59\times10^{-9}$ | 145.9 | 145.2 |
| 0.35 | 0.129 | $3.15\times10^{-8}$ | 164.0 | 163.6 |
| 0.25 | 0.459 | $1.48\times10^{-6}$ | 244.1 | 243.4 |

The swing nearly doubles over five decades of current. Without the tail, the fuller calculation gives 116.7 to 118.8 mV/decade over the same range of $\Delta$. The exponential states therefore cause the large variation in this example.

Across the window the gate voltage rises by 0.792 V, an average of 157.9 mV/decade; (30) gives 157.1. Holding the lowest swing fixed would predict a rise of 0.628 V, too small by 0.164 V. In the other direction, holding the highest swing fixed while lowering the gate by 0.792 V would predict a fall of $0.792/0.2441=3.24$ decades, instead of 5.02. The off-current would be overestimated by a factor of about 60.

The densities inferred from the full swings are $1.50\times10^{11}$ and $1.03\times10^{12}\ {\rm cm^{-2}\,eV^{-1}}$ at the low and high ends. One device thus yields two trap densities differing by almost seven times.

At large drain bias, integration along the channel gives 123.8, 140.0 and 217.3 mV/decade for source values $\Delta=0.55$, 0.40 and 0.25 eV. Equation (37) gives 121.9, 139.4 and 217.7. This integration varies the depletion charge along the channel but omits mobile charge from the gate balance. At the high end, drain bias lowers the swing by about 11% relative to its small-bias value at the same gate voltage.

**Corrections within the electrostatic model.** The layer-thickness correction is 0.5% of the swing. The factor $n_d$ falls by 2.3% across the window. At the high end the mobile-charge capacitance is 0.8% of $C_{ox}$ and the band-edge cut removes 0.09% of the tail capacitance. The Boltzmann factor there is $6\times10^{-5}$, so degeneracy is negligible. An acceptor level 0.20 eV above the valence band shifts the bulk Fermi level by 49 meV. The hole density in the neutral body is then $e^{-49/25.9}\simeq0.15$ of $N_A$, so about 85% of the acceptors there are un-ionized. Those in the depletion layer are ionized except near its inner edge. The Fermi-level shift alone changes $n_d$ by 0.4%; including the partly ionized edge raises the change to about 0.6%.

Quantum confinement is more important for the current label. A triangular-well estimate with three valleys, in-plane masses 0.58 and 0.31 and normal mass 0.33, in units of the electron mass, puts the lowest level 114 meV above the band edge. At the reference point the electron density is $R=0.115$ times the classical one. At fixed gate voltage the swing changes by only about 1%. At fixed current, however, $e^{-\Delta/kT}$ must be larger by $1/R$, and the tail part grows by $R^{-a}=1.75$. These figures assume an infinite barrier at the interface; with a 2.7 eV barrier, an oxide mass of 0.42 and the curvature of the depletion potential included, the level falls to 106 meV, $R$ rises to about 0.16 and the factor falls to about 1.6. The currents in the table are therefore classical labels; (27) is less sensitive to this error than an absolute current calibration of (23).

**Mobility and nonuniformity.** Trapped electrons also scatter carriers. If, as a model law, $\mu\propto1/N_{it}$, then

$$\frac{d\ln I}{d\psi}=\frac1\varphi-\frac{d\ln N_{it}}{d\psi}, \tag{40}$$

and the swing at the high end rises by 13%. This estimate depends strongly on the donor and acceptor assignment in (4), because slowly varying background charge dilutes the effect: the rise is 7% if all states are acceptors, 22% if the neutral level lies 0.8 eV below $E_c$, and 35%, or $1/(1-a)-1$, if only the tail charge scatters. Additional scattering that does not vary with gate voltage weakens the effect.

For Gaussian surface-potential fluctuations of 30 mV root mean square, averaging the electron density and tail capacitance separately multiplies the tail part at fixed mean current by 0.88. This average does not describe current crowding into favourable paths, and even its sign depends on geometry: for patches wide enough to balance their own gate charge, the factor is about 1.2 if they conduct in parallel and 0.84 to 0.88 if they lie in series.

**Time and bias instability.** The emission time of a state at the Fermi level is estimated by

$$\tau=\frac{e^{\Delta/kT}}{\sigma vN_c}, \tag{41}$$

with capture cross-section $\sigma$ and thermal speed $v$. For an assumed $\sigma=10^{-16}$ cm², $\tau$ is 55 ms at $\Delta=0.55$ eV. A sweep must dwell longer than this for the equilibrium result to apply there. The large-drain result (37) asks for more, because it also assumes equilibrium at the deeper levels met along the channel: a level $3kT$ deeper already takes about 1.1 s.

Slower charge in the oxide, close to the semiconductor interface, shifts the gate voltage by 23 mV for each $10^{10}$ trapped electrons per cm². If this charge is fixed during the sweep, it moves $V_r$ and leaves the swing at a given current unchanged. At a given gate voltage the swing changes because $V_G-V_r$ has changed. If instead that many electrons are captured during each decade of an upward sweep, they add 23 mV/decade to the apparent swing. Curvature from fast states and drift from slow states must therefore be separated, for example by varying the sweep rate.

**Temperature and field.** At 450 K, with the trap profile, mobility, drain bias and end currents held fixed, the fuller calculation gives 186 and 221 mV/decade. The low-current swing rises, but the high-current swing falls from 244. The reason follows from (16): since $N_c\varphi\propto T^{5/2}$, keeping $N$ fixed, with the small change of $F$ ignored, requires

$$\frac{\Delta_{450}}{kT_{450}}\simeq\frac{\Delta_{300}}{kT_{300}}+\frac52\ln\frac{450}{300}. \tag{42}$$

The high-end $\Delta$ moves from 0.25 eV to 0.414 eV by (42), or 0.416 eV in the fuller calculation. The Fermi level then samples fewer tail states, which outweighs the larger thermal voltage.

The high-end surface fields are 0.33 MV/cm in SiC and 0.92 MV/cm in the oxide, well below their rough breakdown fields of 2–3 and 10 MV/cm. For a 2.7 eV barrier and a tunnelling mass of 0.42 electron masses, the exponential factor for direct field emission through the oxide is about $10^{-93}$. Trap-assisted leakage is not included.

**Relation to real devices.** The oxide thickness, body doping, low channel mobility and rising trap density are roughly typical of 4H-SiC power MOSFETs, although the trap profile depends strongly on processing. The reference voltage, 7.0 V from ideal flat band, is not a threshold voltage: the gate work function and oxide charge must be added, and an n-type polysilicon gate alone lowers it by between 2.5 and 3 V. Real devices also break the assumptions of constant mobility and equilibrium traps. The estimates above put these effects at 7 to 35% of the high-end swing for the stated mobility law, depending on which states are charged, and 23 mV/decade for the stated slow capture. Short channels and nonuniform body doping add changes not sized here. The remaining computed values are collected in the numerical output.

## Table of computed values

```
T 300 K; gap 3.26 eV; oxide 50 nm
relative permittivity: SiC 9.7, oxide 3.9
acceptors 1.0e+17, Nv 2.5e+19, Nc 1.834e+19 cm^-3
D_mid 1.0e+11, D_edge 1.0e+13 cm^-2 eV^-1; E0 0.1 eV
valleys 3; masses 0.58, 0.31, normal 0.33 m_e
mobility 20 cm2/Vs; W/L 1e+06; drain bias 5 mV
kT/q 25.852 mV; a = kT/E0 0.2585
thermal factor pi a/sin(pi a) 1.1190
C_ox 69.06 nF/cm2; bulk Ec-EF 3.1173 eV
reference Ec-EF 0.40 eV; band bending 2.7173 V
1+C_dep/C_ox 1.7321; n0 1.9641; x_r 0.2421
V_r 6.9909 V; S0 116.91 mV/decade
Ec-EF(eV) VG-Vr(V) I(A) S_full S_Lambert S_power (mV/dec)
0.55 -0.3331 1.428e-11 125.1 123.2 123.3
0.50 -0.2272 9.782e-11 128.8 127.3 127.4
0.45 -0.1171 6.702e-10 135.2 134.1 134.1
0.40 +0.0000 4.593e-09 145.9 145.2 145.2
0.35 +0.1289 3.148e-08 164.0 163.6 163.5
0.30 +0.2775 2.158e-07 194.0 193.7 193.5
0.25 +0.4588 1.479e-06 244.1 243.4 242.9
no tail: swing 116.7 to 118.8 mV/dec, spread 1.75 %
tail exponent in current: computed 0.2597
dS/dVG at V_r: full 113.3, formula 116.0 mV/dec per V
window 5.015 decades, gate span 0.7920 V
mean swing: full 157.9, formula 157.1 mV/dec
gate span if lowest swing held 0.6276 V
inferred D: low end 1.504e+11, high end 1.029e+12 cm^-2 eV^-1
large drain bias: Ec-EF(eV) S_full S_formula (mV/dec) VD(V)
0.55 123.8 121.9 0.69
0.40 140.0 139.4 0.71
0.25 217.3 217.7 0.81
Neglected effects:
thickness factor phi/(2 psi) 0.48 %
drift of 1+C_dep/C_ox over window -2.33 %
C_inv/C_ox at high end 0.0082
band-edge cut of tail term, high end 0.093 %
degeneracy exp(-delta/kT), high end 6.31e-05
confinement: ground level 114.0 meV, density ratio 0.115
confinement: swing at fixed VG +0.98 %
confinement: tail term at fixed I x 1.747
acceptor level 0.20 eV: bulk EF shift 48.7 meV, n_dep +0.39 %
mobility ~ 1/trapped charge: swing +12.9 %
30 mV fluctuations: tail term at fixed I x 0.879
emission time, low end, 1e-16 cm2: 5.50e-02 s
gate shift per 1e10 cm^-2 slow charge 23.2 mV
high-end fields: SiC 0.326, oxide 0.916 MV/cm
tunnelling factor (2.7 eV, 0.42 m_e) 10^-93
450 K, same end currents: 185.9, 220.8 mV/dec
```
